# How strongly a field dissociates dopant-vacancy pairs in an ionic crystal

**Question.** In an ionic crystal at 600 K with relative permittivity 5.9, dopants of effective charge $+e$ bind vacancies of effective charge $-e$. What electric field raises the dissociation constant of these pairs by 10 percent, how does that field scale with temperature and permittivity, and how much of the rise survives at a finite concentration of free defects?

**Answer.** About 2.1 MV/m (0.021 MV/cm), for the dissociation constant at infinite dilution. At a fixed value of the rise, the field scales as permittivity times temperature squared. At finite concentration part of the rise is hidden, because the free defects already help pairs to separate before the field is applied.

## The model

Let $\mathbf r$ be the position of the dopant relative to the vacancy, and let the field $E$ point along $z$. The field then pulls $\mathbf r$ towards positive $z$. In an isotropic continuum of permittivity $\varepsilon$ the pair energy is

$$U=-\frac{e^2}{4\pi\varepsilon r}-eEz .$$

Define

$$l=\frac{e^2}{4\pi\varepsilon kT},\qquad F=\frac{eE}{kT},\qquad \phi=-\frac{U}{kT}=\frac lr+Fz .$$

The Bjerrum length $l$ is the distance at which the attraction equals $kT$. Over the distance $1/F$ the field does work $kT$.

Both defects move by overdamped diffusion, with coefficients $D_1$ and $D_2$. The forces on them are opposite, so the relative velocity is $(D_1+D_2)\nabla\phi$. With $D=D_1+D_2$, the density $f$ of pairs at separation $\mathbf r$ has the flux and steady state

$$\mathbf J=-D(\nabla f-f\nabla\phi),\qquad \nabla\cdot(\nabla f-f\nabla\phi)=0 .$$

An immobile dopant is the case $D_1=0$. A pair is bound when its separation is near the contact distance $a$, with $a\ll l$ and $Fa\ll1$.

## Recombination does not feel the field

Let the free defects of each kind have density $n$, so that $f\to n^2$ far away. The constant $f=n^2$ solves the equation for $r>0$, since $\nabla^2(l/r)=0$ and $\nabla^2z=0$. Its flux is $Dn^2\nabla\phi$, and the flow into a sphere around the origin is

$$-Dn^2\oint\left(-\frac{l}{r^2}\hat{\mathbf r}+F\hat{\mathbf z}\right)\cdot d\mathbf S=4\pi lDn^2 .$$

The uniform part enters on one side and leaves on the other. The recombination coefficient $4\pi lD$ is therefore independent of $E$. A perfect sink at $r=a$ forces $f=0$ there. At zero field the solution becomes $n^2(1-e^{l/r-l/a})/(1-e^{-l/a})$, whose inflow is larger by the factor $1/(1-e^{-l/a})$, a negligible change when $l\gg a$.

## Dissociation as an escape problem

Pairs equilibrated near contact have density $Ce^{\phi}$. For the pairs that leave, write $f=Ce^\phi(1-w)$. Then $\nabla f-f\nabla\phi=-Ce^\phi\nabla w$, and the steady state requires

$$\nabla^2w+\nabla\phi\cdot\nabla w=0,\qquad w\to0\ (r\to0),\qquad w\to1\ (r\to\infty).$$

Here $w$ is the probability that a pair at $\mathbf r$ escapes without returning to the core. Put $\mu=\cos\theta=z/r$ and use the variables

$$A=\frac lr,\qquad B=\frac F2(r+z)=\frac{Fr(1+\mu)}2 .$$

Their derivatives are

$$|\nabla A|^2=\frac{A^2}{r^2},\quad |\nabla B|^2=\frac{FB}{r},\quad \nabla A\cdot\nabla B=-\frac{AB}{r^2},\quad \nabla^2A=0,\quad \nabla^2B=\frac Fr .$$

With $\nabla\phi=\nabla A+F\hat{\mathbf z}$ and $F\mu=2B/r-F$,

$$\nabla\phi\cdot\nabla A=\frac{A^2}{r^2}-\frac{FA\mu}{r}=\frac{A^2-2AB}{r^2}+\frac{FA}{r},\qquad
\nabla\phi\cdot\nabla B=-\frac{AB}{r^2}+\frac{FB}{r}.$$

Insert these and collect the terms in $1/r^2$ and in $F/r$. It is sufficient that each group vanishes:

$$Aw_{AA}-2Bw_{AB}+(A-2B)w_A-Bw_B=0,$$
$$(Bw_B)_B+Aw_A+Bw_B=0 .$$

Subscripts denote derivatives. A solution is the probability that a Poisson number $N_B$ of mean $B$ is at least as large as an independent Poisson number $N_A$ of mean $A$. To see this, use $\partial_AP(N_A\le m)=-P(N_A=m)$ and $\partial_BP(N_B\ge k)=P(N_B=k-1)$ for $k\geq1$. Summing over the other number gives

$$w_A=-e^{-A-B}\sum_{m\ge0}\frac{(AB)^m}{m!^2}=-G I_0(x),$$
$$w_B=e^{-A-B}\sum_{k\ge1}\frac{A^kB^{k-1}}{k!(k-1)!}=G\sqrt{\frac AB}\,I_1(x),$$

with $G=e^{-A-B}$, $x=2\sqrt{AB}$ and modified Bessel functions $I_0,I_1$. From $I_0'=I_1$,

$$w_{AA}=G\left(I_0-\sqrt{\frac BA}I_1\right),\qquad w_{AB}=G\left(I_0-\sqrt{\frac AB}I_1\right).$$

The first equation, divided by $G$, becomes

$$AI_0-\sqrt{AB}I_1-2BI_0+2\sqrt{AB}I_1-(A-2B)I_0-\sqrt{AB}I_1=0 .$$

For the second, $Bw_B=GxI_1/2$ and $(xI_1)'=xI_0$, so $(Bw_B)_B=-Bw_B+GAI_0$. Since $Aw_A=-GAI_0$, the sum vanishes.

The boundary values also hold. As $r\to0$, $A\to\infty$ and $B\to0$, so $w\to0$. As $r\to\infty$, $w\ge P(N_A=0)=e^{-A}\to1$. The density must vanish far away even downstream, where $e^\phi$ grows. For $A\le1$, writing $1-w=P(N_A>N_B)$ as a double sum gives

$$1-w\le e^{-B}\sum_{j\ge0}\frac{(AB)^j}{j!}\sum_{k>j}\frac{A^{k-j}}{k!}\le (e-1)A\,e^{-B+AB},$$

where the $e$ in $(e-1)$ is the base of logarithms. Since $AB\le lF$, $f$ is at most a constant times $(l/r)e^{-F(r-z)/2}$. It vanishes at infinity, most slowly in a plume along the field.

## The dissociation constant

The outward flow through a sphere is $CD\oint e^\phi\partial_rw\,dS$. Since $\partial_rA=-A/r$ and $\partial_rB=B/r$,

$$\partial_rw=\frac Gr\left[AI_0(x)+\frac x2I_1(x)\right],\qquad x^2=4AB=2lF(1+\mu).$$

Thus $x$ depends on direction but not on $r$. Also $\phi-A-B=-Fr(1-\mu)/2$, which vanishes as $r\to0$. In this limit $rA=l$ survives and the $I_1$ term drops out:

$$\text{flow}=2\pi lDC\int_{-1}^{1}I_0(x)\,d\mu .$$

From $x\,dx=lF\,d\mu$,

$$\int_{-1}^{1}I_0\,d\mu=\frac1{lF}\int_0^{2\sqrt{lF}}xI_0(x)\,dx=\frac{2I_1(2\sqrt{lF})}{\sqrt{lF}} .$$

Equating dissociation to recombination gives

$$4\pi lDC\frac{I_1(2\sqrt{lF})}{\sqrt{lF}}=4\pi lDn^2 .$$

The number $p$ of bound pairs is proportional to $C$, with a field-independent factor when $Fa\ll1$. Hence $K=n^2/p$ changes as

$$\boxed{\frac{K(E)}{K(0)}=\frac{I_1(\sqrt{8b})}{\sqrt{2b}},\qquad b=\frac{lF}2=\frac{e^3E}{8\pi\varepsilon k^2T^2}}$$

This is Onsager's result, with $E$ taken as the magnitude of the field. The Bessel series gives

$$\frac{K(E)}{K(0)}=\sum_{j\ge0}\frac{(2b)^j}{j!(j+1)!}=1+b+\frac{b^2}{3}+\cdots .$$

## The field for 10 percent

At 600 K, $kT/e=0.05170$ V and $l=4.720$ nm. A numerical root search for a ratio of 1.10 gives $b=0.0968$. Solving $b=leE/(2kT)$ for the field,

$$E=\frac{2b}{l}\frac{kT}{e}=\frac{2(0.0968)(0.05170\ \text{V})}{4.720\times10^{-9}\ \text{m}}\approx2.12\ \text{MV/m}.$$

Keeping the linear term alone would require $b=0.1$ and 2.19 MV/m. At 2 MV/m the full formula gives a rise of 9.4 percent.

At fixed $b$, $E\propto\varepsilon T^2$. One factor of $T$ comes from $l$ and one from $F$. At fixed temperature, a permittivity 10 percent higher moves the answer to 2.33 MV/m. At fixed field and permittivity, halving the absolute temperature multiplies $b$ by four.

## Why barrier lowering misleads here

Along the favoured direction, $\phi=l/r+Fr$ is stationary at $r=\sqrt{l/F}$, where $\phi=2\sqrt{lF}$. For the field found above this saddle lies at 10.7 nm, and the barrier is lowered by 0.0455 eV. Taking the escape rate as proportional to the exponential of this lowering, the Poole-Frenkel estimate, would multiply it by 2.41 instead of 1.10.

The estimate applies the most favourable direction to every pair and omits the diffusive return of pairs that have passed the saddle. In strong fields the two laws share an exponent. With $x=\sqrt{8b}=2\sqrt{lF}$ and $I_1(x)\approx e^x/\sqrt{2\pi x}$,

$$\frac{K(E)}{K(0)}\approx\sqrt{\frac2\pi}\,x^{-3/2}e^x\qquad(x\gg1).$$

The prefactor still matters. Between the two limits, at $b=1$, the field is about 22 MV/m and the full formula gives a ratio of 2.39.

## What finite concentration hides

Free defects of both signs screen the attraction. If both species can rearrange, the inverse Debye length $\kappa$ obeys

$$\kappa^2=\frac{2ne^2}{\varepsilon kT}=8\pi ln .$$

Replace $l/r$ by $l\psi$, where $\psi=e^{-\kappa r}/r$. Near the core $l\psi\approx l/r-\kappa l$, so the attraction is weaker by $\kappa l$ in units of $kT$. The measured quotient $Q=n^2/p$ is then already $e^{\kappa l}K(0)$ without a field. The observable rise must be referred to this larger value.

Suppose the atmosphere keeps its zero-field shape and both $\kappa l$ and $lF$ are small. Normalize $f$ to 1 far away and impose no net flow at the core. In the range where $r$ is much larger than $l$ but much smaller than $1/F$ and $1/\kappa$, the isotropic part of $f$ is $C(1+l/r)$, and $Q/K(0)=1/C$. Put $f=1+lf_1$. To first order in $l$,

$$\nabla^2f_1-F\partial_zf_1=\nabla^2\psi .$$

In Fourier space $\hat\psi=4\pi/(k^2+\kappa^2)$ and

$$\hat f_1=\frac{k^2}{k^2+iFk_z}\,\frac{4\pi}{k^2+\kappa^2}.$$

The angular mean of the first fraction is

$$\int_0^1\frac{k^2\,d\nu}{k^2+F^2\nu^2}=\frac kF\arctan\frac Fk .$$

Here $\nu$ is the cosine of the angle between $\mathbf k$ and the field. Subtracting the transform $4\pi/k^2$ of $1/r$ leaves the constant part of $f_1$ at the core,

$$c=\frac2\pi\int_0^\infty\left[\frac{k^2}{k^2+\kappa^2}\frac kF\arctan\frac Fk-1\right]dk .$$

Since $C=1+lc$, $\ln[Q/K(0)]=-lc$ to this order. At $F=0$ this equals $\kappa l$, as required. Subtracting that value gives the observable rise:

$$\ln\frac{Q(E)}{Q(0)}=\frac{2l}{\pi}\int_0^\infty\frac{k^2}{k^2+\kappa^2}\left[1-\frac kF\arctan\frac Fk\right]dk .$$

Without screening, write the bracket as $\int_0^1F^2\nu^2/(k^2+F^2\nu^2)\,d\nu$. Integrating over $k$ first gives $(\pi F/2)\int_0^1\nu\,d\nu=\pi F/4$. The result is $lF/2=b$, in agreement with the series. The linear term comes mainly from wave numbers up to a few times $F$, hence from separations of order $1/F=24$ nm and larger, far outside contact.

For $F\gg\kappa$, the bracket is close to 1 where screening acts. The loss is $(2l/\pi)\int_0^\infty\kappa^2/(k^2+\kappa^2)\,dk=\kappa l$, leaving $lF/2-\kappa l$. For $F\ll\kappa$, the bracket is $F^2/(3k^2)$ over the important range, and the rise becomes $lF^2/(3\kappa)$. Screening thus replaces the linear law by a quadratic one in weak fields. The coefficient $1/3$ belongs to the frozen atmosphere; when the atmosphere is allowed to deform it is about half as large ($1/6$ if both species are mobile).

At the example's field I solved the screened diffusion equation numerically by finite volumes in $r$ and $\mu$, from contact at 0.399 nm to an outer sphere at $25/F$. The escape-to-capture ratio was divided by its zero-field value:

| Free vacancies (cm⁻³) | Debye length (nm) | $\kappa l$ | Observable rise |
|---|---:|---:|---:|
| $10^{14}$ | 290 | 0.016 | 8.6% |
| $10^{15}$ | 92 | 0.051 | 6.7% |
| $10^{16}$ | 29 | 0.163 | 4.1% |

These values assume a frozen atmosphere. A field also distorts it. To first order in $l$, the linearized pair-correlation equations with a deformable atmosphere lower $\ln[Q(E)/Q(0)]$ from 0.084, 0.067 and 0.041 to 0.083, 0.063 and 0.033 if both species are mobile, or to 0.083, 0.062 and 0.031 if the dopants stay fixed. Scaling the table accordingly gives rises of about 8.5, 6.3 and 3.1 to 3.2 percent. The full loss $\kappa l$, which would give $1.10e^{-0.051}\approx1.045$ at $10^{15}$ cm⁻³, is the limit $F\gg\kappa$ and is not reached there. The finite-concentration figures are therefore estimates.

## A rock-salt example

Take rock salt with a divalent cation dopant and cation vacancies. A rough lattice constant of 0.564 nm gives a nearest cation distance $a=0.399$ nm and a Coulomb binding energy of 0.612 eV. If $N=4/(0.564\ \text{nm})^3$ is the cation-site density, each dopant has 12 neighbouring sites for the vacancy, and

$$K(0)=\frac N{12}e^{-l/a}\approx1.3\times10^{16}\ \text{cm}^{-3}.$$

Using the continuum binding energy at the nearest cation distance makes this a rough value; it cancels from the ideal ratio $K(E)/K(0)$.

With $n=10^{15}$ cm⁻³, $p=n^2/K(0)$ is about $7.5\times10^{13}$ cm⁻³, and the fraction $\alpha=n/(n+p)$ is 0.93. At fixed total dopant density $c_{\rm d}=n+p$, differentiating $K=n^2/(c_{\rm d}-n)$ gives

$$d\ln K=\left(2+\frac{\alpha}{1-\alpha}\right)d\ln n,\qquad
d\ln n=\frac{1-\alpha}{2-\alpha}\,d\ln K .$$

Few pairs remain to dissociate. Solving the mass-action equation before and after a 10 percent rise in $K$, without screening or intrinsic vacancies, gives about 0.6 percent more carriers. Even when nearly all dopants are paired, the prefactor is at most one half.

The response takes time. For 12 vacancy jumps of length $a$, each at rate $\nu_0e^{-E_{\rm m}/kT}$, $D=2a^2\nu_0e^{-E_{\rm m}/kT}$. Rough values $E_{\rm m}=0.7$ eV and $\nu_0=5$ THz give a mobility $eD/kT=4.1\times10^{-7}$ cm²/Vs. Linearizing $\dot n=k_{\rm d}p-k_{\rm r}n^2$ at fixed $n+p$ gives

$$\tau=\frac1{k_{\rm d}+2k_{\rm r}n},\qquad k_{\rm r}=4\pi lD,\quad k_{\rm d}=k_{\rm r}K(E).$$

With both coefficients at their steady values, this gives about 0.5 ms, during which a free vacancy drifts 41 nm. The pair distribution at separations near $1/F$ needs a time of order $1/(F^2D)\approx0.3$ ms or longer to adjust to the field. That is not short compared with 0.5 ms, so the actual response is slower and takes milliseconds. With a rough heat capacity of 2 J/(cm³ K), Joule heating without heat loss is 0.015 K/s, or $7\times10^{-6}$ K in one relaxation time. At fixed permittivity, $d\ln K/dT=l/(aT)$, or 2.0 percent per kelvin. Heating is thus negligible in a millisecond pulse, but a temperature drift of about 5 K would change $K$ as much as the field does. In a conductivity measurement about 0.3 K is enough, because the vacancy mobility is itself thermally activated and the carrier gain from dopant pairs is only 0.6 percent.

The example requires a very pure crystal: its total dopant density is about 0.05 parts per million of cation sites. Higher purity does not give unlimited dilution. A rough Schottky energy of 2.4 eV and entropy of $10k$ give an intrinsic vacancy density $Ne^{10/2}e^{-2.4\,\text{eV}/(2kT)}\approx3\times10^{14}$ cm⁻³, so the table's lowest density is not reached under these assumptions. The anion vacancies that come with this disorder also bind cation vacancies, and these pairs dissociate in the field by the same factor. With the continuum binding energy of 0.87 eV at 0.282 nm they number about $4\times10^{14}$ cm⁻³, more than the dopant pairs, and raise the carrier gain to about 1.1 percent over some 6 ms; with a binding energy of 0.7 eV the gain is about 0.7 percent. The permittivity 5.9 is typical of rock salt near room temperature and rises on heating; the 10 percent increase considered above is a rough allowance.

The discreteness of the jumps matters little. With $y=eEa/(2kT)$, jumps parallel to the field change the drift velocity by the factor $\sinh y/y$, an excess of $1.1\times10^{-5}$. The 12 jumps of the cation lattice have shorter projections on the field, and the excess is $5.6\times10^{-6}$ to $7.4\times10^{-6}$ for fields along [100], [110] and [111]. The field is about 2 percent of a rough breakdown field of 100 MV/m. For this example, screening and permittivity limit the estimate far more than the hopping correction.

Numbers in the example were calculated in double precision.
